# CO from N2 by Alchemical Perturbation Theory: Parity, Response and Basis Error: test program

```python
"""Alchemical prediction of the Hartree-Fock energy of CO from N2.

Nuclei A and B have charges 7+lam and 7-lam at fixed distance R; 14 electrons.
Result under test: in a reflection-symmetric, lam-independent basis the energy
is even in lam, and its second derivative is
    E'' = 4 sum_ai dv_ai U_ai - 2/R,   M U = -dv,
with dv = -1/|r-A| + 1/|r-B| and M the closed-shell orbital Hessian
    M_ai,bj = (e_a-e_i) delta + 4(ai|bj) - (ab|ij) - (aj|ib).
The series leads to CO in the nitrogen basis, which differs from CO in the
basis made for carbon and oxygen.  Atomic units (hartree, bohr) throughout.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import cho_factor, cho_solve
from pyscf import gto, scf, ao2mo

R = 2.1
Z0 = 7.0
POS_A, POS_B = (0.0, 0.0, -R / 2), (0.0, 0.0, R / 2)


def element_basis(name, element, free_momenta=()):
    """Load a basis; split shells of the listed angular momenta into primitives."""
    shells = gto.basis.load(name, element)
    result = [s for s in shells if s[0] not in free_momenta]
    for l in free_momenta:
        exponents = {row[0] for s in shells if s[0] == l
                     for row in s[1:] if isinstance(row, (list, tuple))}
        result += [[l, [e, 1.0]] for e in sorted(exponents, reverse=True)]
    return result


def build(basis_a, basis_b):
    """Integrals for two centres of charge Z0; the charge shift is supplied later."""
    mol = gto.M(atom=[["N1", POS_A], ["N2", POS_B]], unit="Bohr",
                basis={"N1": basis_a, "N2": basis_b}, verbose=0)
    with mol.with_rinv_origin(POS_A):
        inv_a = mol.intor("int1e_rinv")
    with mol.with_rinv_origin(POS_B):
        inv_b = mol.intor("int1e_rinv")
    return SimpleNamespace(
        mol=mol, h0=mol.intor("int1e_kin") - Z0 * (inv_a + inv_b),
        dv=inv_b - inv_a, eri=mol.intor("int2e", aosym="s8"))


def solve(system, lam, guess=None):
    """Self-consistent closed-shell state at charge shift lam."""
    mf = scf.RHF(system.mol)
    hcore = system.h0 + lam * system.dv
    mf.get_hcore = lambda *args, **kwargs: hcore
    mf._eri = system.eri
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-11, 1e-7, 100
    mf.kernel(dm0=guess)
    assert mf.converged
    energy = mf.e_tot - system.mol.energy_nuc() + (Z0**2 - lam**2) / R
    return SimpleNamespace(energy=energy, dm=np.asarray(mf.make_rdm1()),
                           c=mf.mo_coeff, e=mf.mo_energy)


def response(system, state):
    """Second derivative and density response from the response kernel."""
    nocc = system.mol.nelectron // 2
    co, cv = state.c[:, :nocc], state.c[:, nocc:]
    nvir = cv.shape[1]
    vovo = ao2mo.general(system.eri, (cv, co, cv, co), compact=False)
    vovo = vovo.reshape(nvir, nocc, nvir, nocc)
    vvoo = ao2mo.general(system.eri, (cv, cv, co, co), compact=False)
    vvoo = vvoo.reshape(nvir, nvir, nocc, nocc)
    hessian = (4 * vovo - vvoo.transpose(0, 2, 1, 3)
               - vovo.transpose(0, 3, 2, 1)).reshape(nvir * nocc, -1)
    gaps = state.e[nocc:, None] - state.e[None, :nocc]
    hessian[np.diag_indices_from(hessian)] += gaps.ravel()
    hessian = (hessian + hessian.T) / 2
    dv = cv.T @ system.dv @ co
    # The Cholesky factorization exists only for a positive definite Hessian.
    u = cho_solve(cho_factor(hessian), -dv.ravel()).reshape(nvir, nocc)
    by_orbital = 4 * np.sum(dv * u, axis=0)
    half = 2 * cv @ u @ co.T
    return SimpleNamespace(electronic=by_orbital.sum(), core=by_orbital[:2].sum(),
                           total=by_orbital.sum() - 2 / R, ddm=half + half.T,
                           uncoupled=-4 * np.sum(dv**2 / gaps))


ALL = (0, 1, 2, 3)
cases = [("STO-3G", "sto-3g", ()),
         ("cc-pVDZ", "cc-pvdz", ()),
         ("cc-pVDZ s-uncontracted", "cc-pvdz", (0,)),
         ("cc-pVDZ uncontracted", "cc-pvdz", ALL),
         ("cc-pVTZ uncontracted", "cc-pvtz", ALL)]
data = {}
for label, name, free in cases:
    nitrogen = element_basis(name, "N", free)
    fixed = build(nitrogen, nitrogen)
    own = build(element_basis(name, "O", free), element_basis(name, "C", free))
    n2 = solve(fixed, 0.0)
    kernel = response(fixed, n2)
    curvature = {}
    for step in (0.1, 0.2):
        shifted = response(fixed, solve(fixed, step, n2.dm))
        curvature[step] = 2 * (shifted.total - kernel.total) / step**2
    fourth = (4 * curvature[0.1] - curvature[0.2]) / 3
    co_fixed = solve(fixed, 1.0, n2.dm).energy
    co_own = solve(own, 1.0).energy
    second_order = n2.energy + kernel.total / 2
    data[label] = SimpleNamespace(
        fixed=fixed, own=own, n2=n2, kernel=kernel, fourth=fourth,
        co_fixed=co_fixed, co_own=co_own, order2=second_order,
        order4=second_order + fourth / 24, mismatch=co_fixed - co_own)
    # A symmetric density gives no first-order term.
    assert abs(np.sum(n2.dm * fixed.dv)) < 1e-5
    assert kernel.electronic < 0

# Detailed derivative tests in the uncontracted double-zeta basis.
d = data["cc-pVDZ uncontracted"]
points = {x: solve(d.fixed, x, d.n2.dm) for x in (-0.25, -0.2, -0.1, 0.1, 0.2, 0.25)}
odd_energy = points[0.25].energy - points[-0.25].energy
assert abs(odd_energy) < 1e-8
third = (response(d.fixed, points[0.1]).total
         - response(d.fixed, points[-0.1]).total) / 0.2
assert abs(third) < 1e-4
numerical_second = (-points[0.2].energy + 16 * points[0.1].energy
                    - 30 * d.n2.energy + 16 * points[-0.1].energy
                    - points[-0.2].energy) / (12 * 0.1**2)
assert abs(numerical_second - d.kernel.total) < 1e-4

# The fourth-order term must explain most of the remainder at an unused point.
remainder2 = points[0.25].energy - d.n2.energy - d.kernel.total * 0.25**2 / 2
remainder4 = remainder2 - d.fourth * 0.25**4 / 24
assert abs(remainder4) < 0.25 * abs(remainder2)

# The kernel must reproduce the change of the density matrix itself.
c = data["cc-pVDZ"]
step = 0.02
numerical_ddm = (solve(c.fixed, step, c.n2.dm).dm
                 - solve(c.fixed, -step, c.n2.dm).dm) / (2 * step)
ddm_error = np.linalg.norm(numerical_ddm - c.kernel.ddm) / np.linalg.norm(c.kernel.ddm)
assert ddm_error < 1e-3

# Ordinary CO calculation against the variable-charge construction.
ordinary = gto.M(atom=[["O", POS_A], ["C", POS_B]], unit="Bohr",
                 basis="cc-pvdz", verbose=0)
ordinary_mf = scf.RHF(ordinary)
ordinary_mf.conv_tol = 1e-11
ordinary_energy = ordinary_mf.kernel()
assert ordinary_mf.converged and abs(ordinary_energy - c.co_own) < 1e-7

# Counterexample: oxygen functions on A and carbon functions on B.
mixed = solve(c.own, 0.0)
mixed_first = np.sum(mixed.dm * c.own.dv)
mixed_second = response(c.own, mixed).total
mixed_numerical = (solve(c.own, step, mixed.dm).energy
                   - solve(c.own, -step, mixed.dm).energy) / (2 * step)
assert abs(mixed_first - mixed_numerical) < 1e-3
assert abs(mixed_first) > 0.1


def core_penalty(zeta, charge):
    """Energy above the minimum for a 1s function of the wrong exponent."""
    def density(r):
        u = 2 * zeta**1.5 * r * np.exp(-zeta * r)
        du = 2 * zeta**1.5 * (1 - zeta * r) * np.exp(-zeta * r)
        return du**2 / 2 - charge * 4 * zeta**3 * r * np.exp(-2 * zeta * r) + 0 * u
    value = quad(density, 0, 10, points=[0.1, 0.5, 2], epsabs=1e-11, limit=200)[0]
    return value + charge**2 / 2


penalty_o, penalty_c = core_penalty(7.0, 8.0), core_penalty(7.0, 6.0)
assert abs(penalty_o - 0.5) < 1e-7 and abs(penalty_c - 0.5) < 1e-7

# Origin of the basis mismatch, tested by selective freedom of the functions.
s_free = data["cc-pVDZ s-uncontracted"]
assert d.n2.energy < s_free.n2.energy < c.n2.energy
assert d.co_fixed < s_free.co_fixed < c.co_fixed
assert abs(c.mismatch) > 10 * abs(d.mismatch)
s_fraction = (c.mismatch - s_free.mismatch) / (c.mismatch - d.mismatch)
assert s_fraction > 0.5
core_fraction = ((d.kernel.core - c.kernel.core)
                 / (d.kernel.electronic - c.kernel.electronic))
assert core_fraction > 0.5
assert abs(c.order2 - c.co_fixed) < abs(c.mismatch)

bohr_angstrom = constants.physical_constants["Bohr radius"][0] * 1e10
hartree_kjmol = (constants.physical_constants["Hartree energy"][0]
                 * constants.Avogadro / 1000)
print(f"R = {R:.3f} bohr = {R * bohr_angstrom:.4f} angstrom")
print(f"Nuclear part of E'' = {-2 / R:.6f} hartree")
for label, x in data.items():
    print(f"[{label}] basis functions: {x.fixed.mol.nao_nr()}")
    print(f"  E(N2) = {x.n2.energy:.6f}; CO own basis = {x.co_own:.6f} hartree")
    print(f"  E'' electronic = {x.kernel.electronic:.6f}; total = {x.kernel.total:.6f} hartree")
    print(f"  E'''' = {x.fourth:.5f}; core part of E'' = {x.kernel.core:.5f} hartree")
    print(f"  CO order 2 = {x.order2:.6f}; order 4 = {x.order4:.6f} hartree")
    print(f"  CO SCF in N basis = {x.co_fixed:.6f}; basis mismatch = {x.mismatch:.6f} hartree")
    print(f"  truncation error: order 2 = {x.order2 - x.co_fixed:.6f};"
          f" order 4 = {x.order4 - x.co_fixed:.6f} hartree")
print(f"Uncontracted DZ: E'' by energy differences = {numerical_second:.6f} hartree")
print(f"Uncontracted DZ: uncoupled electronic E'' = {d.kernel.uncoupled:.6f} hartree")
print(f"E(0.25)-E(-0.25) = {odd_energy:.1e}; third derivative = {third:.1e} hartree")
print(f"Remainder at 0.25: order 2 = {remainder2:.3e}; order 4 = {remainder4:.3e} hartree")
print(f"Relative error of density response = {ddm_error:.1e} (no unit)")
print(f"C/O cc-pVDZ basis at lam=0: E = {mixed.energy:.6f} hartree")
print(f"  E' = {mixed_first:.6f}; E'' = {mixed_second:.6f} hartree")
print(f"  CO order 1 = {mixed.energy + mixed_first:.6f};"
      f" order 2 = {mixed.energy + mixed_first + mixed_second / 2:.6f} hartree")
print(f"1s penalty per electron: O = {penalty_o:.6f}; C = {penalty_c:.6f} hartree")
print(f"Penalty for four core electrons = {2 * (penalty_o + penalty_c):.6f} hartree")
print(f"Free s functions' share of the mismatch reduction on full uncontraction = {100 * s_fraction:.2f} percent")
print(f"Core share of recovered E'' = {100 * core_fraction:.2f} percent")
best = data["cc-pVTZ uncontracted"]
for order, value in ((2, best.order2), (4, best.order4)):
    error = value - best.co_own
    print(f"Uncontracted TZ, order {order}: total error = {error:.6f} hartree"
          f" = {error * hartree_kjmol:.2f} kJ/mol")
print("verified")
```

Output:

```
R = 2.100 bohr = 1.1113 angstrom
Nuclear part of E'' = -0.952381 hartree
[STO-3G] basis functions: 10
  E(N2) = -107.498850; CO own basis = -111.221915 hartree
  E'' electronic = -2.076574; total = -3.028955 hartree
  E'''' = 0.43124; core part of E'' = -0.09859 hartree
  CO order 2 = -109.013328; order 4 = -108.995359 hartree
  CO SCF in N basis = -108.996150; basis mismatch = 2.225765 hartree
  truncation error: order 2 = -0.017178; order 4 = 0.000790 hartree
[cc-pVDZ] basis functions: 28
  E(N2) = -108.951709; CO own basis = -112.750147 hartree
  E'' electronic = -2.911312; total = -3.863693 hartree
  E'''' = -0.58268; core part of E'' = -0.32108 hartree
  CO order 2 = -110.883555; order 4 = -110.907833 hartree
  CO SCF in N basis = -110.910476; basis mismatch = 1.839672 hartree
  truncation error: order 2 = 0.026920; order 4 = 0.002642 hartree
[cc-pVDZ s-uncontracted] basis functions: 40
  E(N2) = -108.951949; CO own basis = -112.750416 hartree
  E'' electronic = -6.544868; total = -7.497249 hartree
  E'''' = 0.33384; core part of E'' = -3.56213 hartree
  CO order 2 = -112.700574; order 4 = -112.686664 hartree
  CO SCF in N basis = -112.686630; basis mismatch = 0.063786 hartree
  truncation error: order 2 = -0.013944; order 4 = -0.000034 hartree
[cc-pVDZ uncontracted] basis functions: 52
  E(N2) = -108.952845; CO own basis = -112.752545 hartree
  E'' electronic = -6.625545; total = -7.577926 hartree
  E'''' = 0.16593; core part of E'' = -3.55205 hartree
  CO order 2 = -112.741808; order 4 = -112.734894 hartree
  CO SCF in N basis = -112.734739; basis mismatch = 0.017806 hartree
  truncation error: order 2 = -0.007069; order 4 = -0.000155 hartree
[cc-pVTZ uncontracted] basis functions: 84
  E(N2) = -108.980890; CO own basis = -112.782444 hartree
  E'' electronic = -6.652849; total = -7.605230 hartree
  E'''' = 0.13968; core part of E'' = -3.55290 hartree
  CO order 2 = -112.783505; order 4 = -112.777685 hartree
  CO SCF in N basis = -112.777626; basis mismatch = 0.004818 hartree
  truncation error: order 2 = -0.005879; order 4 = -0.000059 hartree
Uncontracted DZ: E'' by energy differences = -7.577926 hartree
Uncontracted DZ: uncoupled electronic E'' = -9.249435 hartree
E(0.25)-E(-0.25) = 1.7e-13; third derivative = 5.9e-13 hartree
Remainder at 0.25: order 2 = 2.705e-05; order 4 = 4.503e-08 hartree
Relative error of density response = 6.5e-05 (no unit)
C/O cc-pVDZ basis at lam=0: E = -107.089582 hartree
  E' = -3.655909; E'' = -4.201801 hartree
  CO order 1 = -110.745491; order 2 = -112.846391 hartree
1s penalty per electron: O = 0.500000; C = 0.500000 hartree
Penalty for four core electrons = 2.000000 hartree
Free s functions' share of the mismatch reduction on full uncontraction = 97.48 percent
Core share of recovered E'' = 86.99 percent
Uncontracted TZ, order 2: total error = -0.001061 hartree = -2.78 kJ/mol
Uncontracted TZ, order 4: total error = 0.004759 hartree = 12.50 kJ/mol
verified
```
